# Breit exchange energy of the uniform electron gas: Gaunt and retardation terms: a program that tests the result

```python
# Result under test: first-order exchange of the unpolarized relativistic electron gas
# (positive-energy free Dirac states, |k| < kF), e = e_Dirac * Phi, beta = hbar kF/(m c):
#   Gaunt  G = -e^2 a1.a2/r                        Phi_G = -2/3 beta^2
#   retard R = e^2/(2r)[a1.a2-(a1.n)(a2.n)]        Phi_R = +1/9 beta^2
#   Breit  B = G + R                               Phi_B = -5/9 beta^2
#   Coulomb Phi_C = 1 - beta^2/9; full transverse minus Breit = -7/180 beta^4.
# x, y: momenta in units of hbar kF; q = x - y; rho = u^+ u', j = u^+ alpha u'.
# Spinor work uses hbar = m = c = 1; the example uses hartree atomic units.
import numpy as np, sympy as sp, mpmath as mp
from fractions import Fraction as Fr
from scipy import constants as sc
from scipy.integrate import quad
from pyscf.dft import libxc
pi = np.pi

def gl(n, a=0.0, b=1.0):
    t, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (t + 1) / 2, w * (b - a) / 2

# Hessian and Laplacian of r
X = sp.symbols('x y z', positive=True)
rr = sp.sqrt(sum(s**2 for s in X))
for i in range(3):
    for k in range(3):
        assert sp.simplify(sp.diff(rr, X[i], X[k]) - (int(i == k) - X[i]*X[k]/rr**2)/rr) == 0
assert sp.simplify(sum(sp.diff(rr, s, 2) for s in X) - 2/rr) == 0

# Fourier transforms, q along z, Gaussian damping extrapolated to zero; unit 4 pi/q^2
def fourier(eps, q=1.3):
    t, w = gl(8)
    npan = int(6/eps)
    r = (np.arange(npan)[:, None] + t).ravel(); wr = np.tile(w, npan)
    c, wc = gl(400, -1, 1)
    ph = np.cos(q*np.outer(r, c))
    zz, xx = c**2, (1 - c**2)/2
    shapes = [np.ones_like(c), (1-zz)/2, (1-xx)/2, (1+zz)/2, (1+xx)/2]
    rad = wr*r*np.exp(-(eps*r)**2)
    return np.array([2*pi*rad @ (ph @ (wc*s)) for s in shapes])*q*q/(4*pi)
ft = (4*fourier(0.025) - fourier(0.05))/3
assert np.allclose(ft, [1, 1, 0, 0, 1], atol=1e-4)
print("FT [4pi/q^2]: 1/r %.5f; ret zz %.5f xx %.5f; Breit zz %.5f xx %.5f" % tuple(ft))

# Dirac spinors by diagonalization
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
Z2, I2m = np.zeros((2, 2)), np.eye(2)
alpha = np.array([np.block([[Z2, s], [s, Z2]]) for s in sig])
betam = np.block([[I2m, Z2], [Z2, -I2m]])
def spinors(p):
    E, U = np.linalg.eigh(np.einsum('ni,iab->nab', p, alpha) + betam)
    return E[:, 3], U[:, :, 2:]
def vertices(p, pp):
    E, u = spinors(p); Ep, up = spinors(pp)
    rho = np.einsum('nas,nat->nst', u.conj(), up)
    j = np.einsum('nas,niat->nist', u.conj(), np.einsum('iab,nbt->niat', alpha, up))
    return E, Ep, rho, j
def ssum(a):
    return (abs(a)**2).reshape(len(a), -1).sum(1)

rng = np.random.default_rng(1)
p, pp = rng.normal(size=(50, 3)), rng.normal(size=(50, 3))
E, Ep, rho, j = vertices(p, pp)
dot = (p*pp).sum(1); qv = p - pp; q2 = (qv**2).sum(1); om = E - Ep
assert np.allclose(ssum(rho), (E*Ep + dot + 1)/(E*Ep), atol=1e-12)
assert np.allclose(ssum(j), (3*E*Ep - dot - 3)/(E*Ep), atol=1e-12)
qj = np.einsum('ni,nist->nst', qv, j)
assert np.allclose(qj, om[:, None, None]*rho, atol=1e-12)
assert np.allclose((ssum(rho) - ssum(j))/(q2 - om**2),
                   ssum(rho)/q2 - (ssum(j) - ssum(qj)/q2)/(q2 - om**2), atol=1e-11)
cur = lambda a: np.einsum('niss->ni', vertices(a, a)[3])
assert np.allclose(cur(p) + cur(-p), 0, atol=1e-12) and abs(cur(p)).max() > 0.5

# Pauli current against exact spinors at small momentum (relative error O(p^2))
eps3 = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps3[a, b, c], eps3[a, c, b] = 1, -1
def pauli(a, b):
    orb = (a + b)[:, :, None, None]*I2m/2
    spin = 0.5j*np.einsum('ikl,kst,nl->nist', eps3, sig, a - b)
    return orb, spin
def exact_u(a):
    En = np.sqrt(1 + (a**2).sum(1))[:, None, None]
    low = np.einsum('ni,ist->nst', a, sig)/(En + 1)
    u = np.concatenate([np.broadcast_to(I2m, low.shape), low], 1)*np.sqrt((En + 1)/(2*En))
    H = np.einsum('ni,iab->nab', a, alpha) + betam
    assert np.allclose(H @ u, En*u, atol=1e-13)
    return u
s = 1e-3
jex = np.einsum('nas,iab,nbt->nist', exact_u(s*p).conj(), alpha, exact_u(s*pp))
orb, spin = pauli(s*p, s*pp)
assert abs(jex - orb - spin).max()/s < 1e-4
assert np.allclose(ssum(orb + spin), ssum(orb) + ssum(spin), rtol=1e-10, atol=0)

# angular averages and logarithmic moments
xa, ya = 0.8, 0.35
avg = lambda n: quad(lambda m: 0.5*(xa*xa + ya*ya - 2*xa*ya*m)**(-n), -1, 1)[0]
assert abs(avg(1) - np.log((xa+ya)/(xa-ya))/(2*xa*ya)) < 1e-9
assert abs(avg(2) - 1/(xa*xa - ya*ya)**2) < 1e-8
assert abs(avg(3) - (xa*xa + ya*ya)/(xa*xa - ya*ya)**4) < 1e-7
M = {k: Fr(2, k+1)*sum(Fr(1, 2*i+1) for i in range((k+1)//2)) for k in (1, 3, 5)}
for k in M:
    num = mp.quad(lambda v: (1 - v)**k*mp.log((2 - v)/v), [0, 1])
    assert abs(float(num) - float(M[k])) < 1e-10
print("M1, M3, M5 =", M[1], M[3], M[5])
I = {0: 4*M[1], 1: Fr(4, 3)**2, 2: Fr(16, 6)*(M[1] + M[3]), 3: Fr(4, 3)**2,
     4: 2*(M[1] - 2*M[3] + M[5]), 5: 2*Fr(4, 5)*Fr(4, 3)}      # units of pi^2

# pair grid over two unit balls: variables q, K_z, K_perp^2 with K = (x+y)/2
def grid(n):
    t, w = gl(n)
    a, b, c = [g.ravel() for g in np.meshgrid(t, t, t, indexing='ij')]
    W = np.einsum('i,j,k->ijk', w, w, w).ravel()
    q = 2*a; kz = (1 - q/2)*b; top = 1 - (kz + q/2)**2; kp = np.sqrt(top*c)
    W = W*2*(1 - q/2)*top*4*pi*q*q*2*pi
    x = np.stack([kp, 0*q, kz + q/2], 1); y = np.stack([kp, 0*q, kz - q/2], 1)
    return x, y, q, W
x, y, q, W = grid(14)
x2, y2 = (x**2).sum(1), (y**2).sum(1)
kern = {0: 1/q**2, 1: 1 + 0*q, 2: (x2+y2)/q**2, 3: (x2-y2)**2/q**4,
        4: (x2-y2)**2/q**2, 5: x2 + y2}
names = ["1/q^2", "1", "(x2+y2)/q^2", "(x2-y2)^2/q^4", "(x2-y2)^2/q^2", "x2+y2"]
for k in kern:
    val = W @ kern[k]/pi**2
    assert abs(val - float(I[k])) < 1e-10
    print("integral of %-14s = %.6f pi^2 (%s)" % (names[k], val, I[k]))
I0 = W @ kern[0]

def phis(beta, n=14):
    x, y, q, W = grid(n)
    E, Ep, rho, j = vertices(beta*x, beta*y)
    w = W/q**2/(2*I0)
    r2, j2, jl2 = ssum(rho), ssum(j), ssum(j[:, 2])
    v2 = ((E - Ep)/(beta*q))**2
    return dict(C=w @ r2, G=-w @ j2, R=w @ jl2, B=-w @ (j2 - jl2),
                T=-w @ ((j2 - jl2)/(1 - v2)), dT=-w @ ((j2 - jl2)*v2/(1 - v2)),
                Fret=w @ (r2*v2/(1 - v2)), tot=w @ ((r2 - j2)/(1 - v2)))

cG = -(2*I[2] + I[1])/(4*I[0]); cR = I[3]/(4*I[0]); cC = -I[1]/(4*I[0])
derived = dict(G=cG, R=cR, B=cG + cR, T=cG + cR, Fret=cR, C=cC, tot=cC + cG + cR,
               dT=-(I[5] + I[4])/(16*I[0]))
assert derived['B'] == Fr(-5, 9)
label = dict(G="Gaunt", R="retardation", B="Breit", T="full transverse",
             Fret="Feynman charge retard.", C="Coulomb - 1", tot="total - 1",
             dT="transverse - Breit (b^4)")
b1, b2 = 0.02, 0.04
P1, P2 = phis(b1), phis(b2)
for k in derived:
    off = 1.0 if k in ('C', 'tot') else 0.0
    pw = 4 if k == 'dT' else 2
    co = (4*(P1[k] - off)/b1**pw - (P2[k] - off)/b2**pw)/3
    assert abs(co - float(derived[k])) < 1e-5      # residual is O(beta^4)
    print("coef %-25s spinors %+.6f  derived %s" % (label[k], co, derived[k]))
orb, spin = pauli(x, y)
w0 = W/q**2/(2*I0)
parts = [("Gaunt orbital", -w0 @ ssum(orb), -(2*I[2] - I[1])/(4*I[0])),
         ("spin", -w0 @ ssum(spin), -2*I[1]/(4*I[0])),
         ("Breit orbital", -w0 @ ssum(orb[:, :2]), -(2*I[2] - I[1] - I[3])/(4*I[0]))]
assert ssum(spin[:, 2]).max() < 1e-20
for nm, val, der in parts:
    assert abs(val - float(der)) < 1e-10
    print("coef %-14s quadrature %+.6f  derived %s" % (nm, val, der))

# worked example, hartree atomic units
c_au = 1/sc.fine_structure
eV = sc.physical_constants['Hartree energy in eV'][0]
print("c = %.6f a.u.; 1 hartree = %.6f eV" % (c_au, eV))
unit = {k: -derived[k]*Fr(9, 4) for k in 'GRB'}
print("e/(pi e^2 hbar^2 n^2/m^2c^2): G %s, R %s, B %s" % (unit['G'], unit['R'], unit['B']))
for rs in (2.0, 0.1, 0.02):
    n = 3/(4*pi*rs**3); kF = (3*pi**2*n)**(1/3); beta = kF/c_au
    eD = -0.5*2*4*pi*kF**4*I0/(2*pi)**6/n
    P, Pf = phis(beta), phis(beta, 20)
    assert all(abs(P[k] - Pf[k]) < 1e-9 for k in P)
    ex0 = libxc.eval_xc('LDA_X', np.array([n]), spin=0, deriv=1)[0][0]
    exr = libxc.eval_xc('LDA_X_REL', np.array([n]), spin=0, deriv=1)[0][0]
    assert abs(ex0/eD - 1) < 1e-10 and abs(eD + 3*kF/(4*pi)) < 1e-10*kF
    assert abs((1 - exr/ex0)/(1 - P['tot']) - 1) < 1e-6
    assert abs(P['C'] + P['T'] - P['tot']) < 1e-11
    print("rs %.2f bohr: beta %.6f, beta^2 %.4e, -5b^2/9 %.5e" % (rs, beta, beta**2, -5*beta**2/9))
    print("  exact Phi: G %.5e R %.5e B %.5e T %.5e" % (P['G'], P['R'], P['B'], P['T']))
    print("  exact Phi: C %.6f total %.6f libxc %.6f; Breit/leading %.4f"
          % (P['C'], P['tot'], exr/ex0, P['B']/(-5*beta**2/9)))
    if rs == 0.1:
        print("  kF %.5f 1/bohr, n %.4f 1/bohr^3" % (kF, n))
        print("  Dirac exchange %.5f hartree/electron = %.2f eV" % (eD, eD*eV))
        for k in 'GRB':
            lead = float(unit[k])*pi*n/c_au**2
            assert abs(eD*P[k]/lead - 1) < beta**2
            print("  %-11s leading Phi %+.5e, %+.6f hartree = %+.4f eV; exact %+.6f hartree"
                  % (label[k], float(derived[k])*beta**2, lead, lead*eV, eD*P[k]))
        print("  full transverse %+.6f hartree" % (eD*P['T']))
        print("  Phi_T - Phi_B exact %.4e, -7b^4/180 %.4e" % (P['dT'], float(derived['dT'])*beta**4))
print("verified")
```

Running it gives:

```
FT [4pi/q^2]: 1/r 0.99999; ret zz 1.00000 xx -0.00000; Breit zz -0.00001 xx 1.00000
M1, M3, M5 = 1 2/3 23/45
integral of 1/q^2          = 4.000000 pi^2 (4)
integral of 1              = 1.777778 pi^2 (16/9)
integral of (x2+y2)/q^2    = 4.444444 pi^2 (40/9)
integral of (x2-y2)^2/q^4  = 1.777778 pi^2 (16/9)
integral of (x2-y2)^2/q^2  = 0.355556 pi^2 (16/45)
integral of x2+y2          = 2.133333 pi^2 (32/15)
coef Gaunt                     spinors -0.666666  derived -2/3
coef retardation               spinors +0.111111  derived 1/9
coef Breit                     spinors -0.555555  derived -5/9
coef full transverse           spinors -0.555555  derived -5/9
coef Feynman charge retard.    spinors +0.111111  derived 1/9
coef Coulomb - 1               spinors -0.111111  derived -1/9
coef total - 1                 spinors -0.666666  derived -2/3
coef transverse - Breit (b^4)  spinors -0.038889  derived -7/180
coef Gaunt orbital  quadrature -0.444444  derived -4/9
coef spin           quadrature -0.222222  derived -2/9
coef Breit orbital  quadrature -0.333333  derived -1/3
c = 137.035999 a.u.; 1 hartree = 27.211386 eV
e/(pi e^2 hbar^2 n^2/m^2c^2): G 3/2, R -1/4, B 5/4
rs 2.00 bohr: beta 0.007002, beta^2 4.9033e-05, -5b^2/9 -2.72408e-05
  exact Phi: G -3.26879e-05 R 5.44799e-06 B -2.72399e-05 T -2.72400e-05
  exact Phi: C 0.999995 total 0.999967 libxc 0.999967; Breit/leading 1.0000
rs 0.10 bohr: beta 0.140048, beta^2 1.9613e-02, -5b^2/9 -1.08963e-02
  exact Phi: G -1.29091e-02 R 2.15187e-03 B -1.07572e-02 T -1.07719e-02
  exact Phi: C 0.997848 total 0.987076 libxc 0.987076; Breit/leading 0.9872
  kF 19.19158 1/bohr, n 238.7324 1/bohr^3
  Dirac exchange -4.58165 hartree/electron = -124.67 eV
  Gaunt       leading Phi -1.30756e-02, +0.059908 hartree = +1.6302 eV; exact +0.059145 hartree
  retardation leading Phi +2.17926e-03, -0.009985 hartree = -0.2717 eV; exact -0.009859 hartree
  Breit       leading Phi -1.08963e-02, +0.049923 hartree = +1.3585 eV; exact +0.049286 hartree
  full transverse +0.049353 hartree
  Phi_T - Phi_B exact -1.4640e-05, -7b^4/180 -1.4960e-05
rs 0.02 bohr: beta 0.700239, beta^2 4.9033e-01, -5b^2/9 -2.72408e-01
  exact Phi: G -2.48650e-01 R 4.15737e-02 B -2.07076e-01 T -2.12957e-01
  exact Phi: C 0.958426 total 0.745469 libxc 0.745469; Breit/leading 0.7602
verified
```
